# Anharmonic Capture Overlaps on a Shared Grid and the Completeness Test

## Accepting a grid and a list of final states

Before a nonradiative capture coefficient enters a device simulation, someone must decide whether the vibrational grid is fine enough and the list of final states long enough. A completeness sum close to one looks like a sufficient reason to stop. In the example below the sum for the lowest initial level has reached 96% before any appreciable part of the capture coefficient has been collected. Over all eigenvectors of a grid, completeness is satisfied even when the level that should be resonant, counted from the bottom, lies 0.4 eV too high. Completeness is useful after two changes: it must be restricted to levels that survive a change of grid, and the resonant matrix elements must be tested separately.

### Model and units

A defect moves along one mass-weighted coordinate $Q$, in $\mathrm{amu^{1/2}\,Å}$. The label $i$ denotes the state with a free carrier, $f$ the state after capture. For $s=i,f$,

$$H_s=-\frac{\hbar^2}{2}\frac{d^2}{dQ^2}+V_s(Q),\qquad V_s=V_{0s}+\frac{\omega_s^2}{2}x^2(1+ax+bx^2),$$

with $x=Q-Q_s$. The final minimum is at $Q_f=0$ with energy zero; the initial one is at $Q_i=\Delta Q$ with energy $\Delta E$. Differentiation gives

$$V_s'=\omega_s^2x\left(1+\tfrac32ax+2bx^2\right).$$

The bracket has no real zero if $9a^2/4<8b$. Each potential then has one minimum, and since $b>0$ it confines, so the spectrum is discrete.

The coupling is taken as linear, $W(Q-Q_0)$, with $Q_0=Q_i$, the geometry at which the electronic states are defined. The required elements are $M_{mn}=\langle m_i|Q-Q_0|n_f\rangle$.

### The shared grid

On points $Q_j$ with spacing $h$, use the functions

$$\phi_j(Q)=\frac{\sqrt h}{2\pi}\int_{-\pi/h}^{\pi/h}e^{ik(Q-Q_j)}\,dk .$$

They are orthonormal, and $\phi_j(Q_l)=\delta_{jl}/\sqrt h$. The kinetic energy multiplies each plane wave by $\hbar^2k^2/2$, so with $r=j-l$

$$T_{jl}=\frac{\hbar^2h}{4\pi}\int_{-\pi/h}^{\pi/h}k^2\cos(khr)\,dk .$$

For $r=0$ the integral is $2\pi^3/(3h^3)$. For $r\ne0$, two integrations by parts leave only the term $2k\cos(khr)/(hr)^2$ at the limits, because $\sin\pi r=0$; its value is $4\pi(-1)^r/(h^3r^2)$. Hence

$$T_{jj}=\frac{\hbar^2\pi^2}{6h^2},\qquad T_{jl}=\frac{\hbar^2(-1)^{j-l}}{h^2(j-l)^2}.$$

The potential is approximated by the diagonal matrix $V_s(Q_j)$. An eigenvector has components $c_j\simeq\sqrt h\,\chi(Q_j)$. Both Hamiltonians use the same functions, so no interpolation is needed:

$$M_{mn}=\sum_j c^i_{jm}(Q_j-Q_0)c^f_{jn}.$$

This is an equally spaced quadrature sum for $F=\chi_m(Q-Q_0)\chi_n$. Poisson summation states

$$h\sum_jF(Q_j)=\sum_r\tilde F(2\pi r/h),\qquad \tilde F(k)=\int F e^{-ikQ}dQ .$$

The term $r=0$ is the wanted integral. If each wave function contains only $|k|<\pi/h$, their product contains only $|k|<2\pi/h$. Multiplication by $Q$ acts as a derivative in $k$ and does not widen this range, so the other terms vanish. In practice the error comes from wave-function tails beyond $\pi/h$ and beyond the ends of the grid. The first limit corresponds to the kinetic energy

$$K_{\max}=\frac{\hbar^2\pi^2}{2h^2}.$$

### What completeness does and does not test

The final eigenvectors of the whole grid form an orthogonal matrix, $\sum_nc^f_{jn}c^f_{ln}=\delta_{jl}$. Therefore

$$\sum_{\text{all }n}|M_{mn}|^2=\sum_j(Q_j-Q_0)^2(c^i_{jm})^2 .$$

The final potential has dropped out. Any orthogonal matrix in place of the final eigenvectors would give the same sum, so this equality says nothing about final levels.

Now keep only final levels that agree between two different grids, and compare with a moment $\langle m|(Q-Q_0)^2|m\rangle$ obtained in another basis. The deficit

$$D_m=\langle m|(Q-Q_0)^2|m\rangle-\sum_{n\ \text{stable}}|M_{mn}|^2$$

is, apart from numerical error, the strength of all omitted states. Each omitted $|M_{mn}|^2$ is at most $D_m$. A deficit small compared with the resonant strength therefore ensures that no comparably strong resonant level is missing; a deficit small only compared with the total does not. A larger deficit is harmless if the omitted states are known to lie far from resonance.

Energy moments of the overlaps show where the state $|m\rangle$ lies among the final energies. Since $H_i|m\rangle=E_m|m\rangle$,

$$(H_f-E_m)|m\rangle=(H_f-H_i)|m\rangle=(V_f-V_i)|m\rangle .$$

Projecting on $\langle m|$, or taking the squared norm, and inserting the complete set of final states gives

$$\sum_n|\langle m|n\rangle|^2(E_n-E_m)=\langle V_f-V_i\rangle_m,$$
$$\sum_n|\langle m|n\rangle|^2(E_n-E_m)^2=\langle(V_f-V_i)^2\rangle_m .$$

### A solvable limit

Let both wells be harmonic with frequency $\omega$. Their lowering operators differ by a number, $a_f=a_i+\alpha$, with $\alpha=\Delta Q\sqrt{\omega/2\hbar}$. Write $S=\alpha^2=\omega\Delta Q^2/2\hbar$. Since $a_i|0_i\rangle=0$, we have $a_f|0_i\rangle=\alpha|0_i\rangle$. Projection on $\langle n_f|$ gives $\sqrt{n+1}\langle n_f{+}1|0_i\rangle=\alpha\langle n_f|0_i\rangle$, and normalization then yields

$$\langle n_f|0_i\rangle=e^{-S/2}\frac{\alpha^n}{\sqrt{n!}} .$$

Next, $(Q-Q_i)|0_i\rangle=\sqrt{\hbar/2\omega}\,|1_i\rangle$ and $|1_i\rangle=(a_f^\dagger-\alpha)|0_i\rangle$. Thus

$$\langle n_f|1_i\rangle=\sqrt n\,\langle n_f{-}1|0_i\rangle-\alpha\langle n_f|0_i\rangle=e^{-S/2}\frac{\alpha^{n-1}(n-S)}{\sqrt{n!}},$$

$$|M_{0n}|^2=\frac{\hbar}{2\omega}\,e^{-S}\frac{S^{n-1}(n-S)^2}{n!}.$$

For arithmetic, $\hbar^2/(\mathrm{amu\,Å^2})=4.1802$ meV. With $\hbar\omega=40$ meV and $\Delta Q=1.6$,

$$S=\frac{0.040\times1.6^2}{2\times0.0041802}=12.248 .$$

The formula gives $|M_{0,25}|^2=3.41\times10^{-4}\ \mathrm{amu\,Å^2}$. The grid with $h=0.05$ reproduces it for $n=0$ to 40 within a relative tolerance of $10^{-7}$ plus $10^{-13}\ \mathrm{amu\,Å^2}$.

### From elements to a capture coefficient

For a coupling $v$ and energy offset $\varepsilon$, the first-order transition probability is $4v^2\sin^2(\varepsilon t/2\hbar)/\varepsilon^2$. Its integral over $\varepsilon$ is $2\pi v^2t/\hbar$, as the substitution $u=\varepsilon t/2\hbar$ and $\int\sin^2u/u^2\,du=\pi$ show. Let $G_\sigma$ be the normalized Gaussian of standard deviation $\sigma$ centred on zero, and let the remaining modes spread the offset with the density $G_\sigma(\varepsilon-E_m+E_n)$. At $\varepsilon=0$ this density is $G_\sigma(E_m-E_n)$, because $G_\sigma$ is even. For $t\gg\hbar/\sigma$ the probability kernel is narrow compared with $G_\sigma$, and the rate is $(2\pi/\hbar)v^2G_\sigma(E_m-E_n)$.

This law was compared with two-level dynamics solved by diagonalization, in units $\hbar=\sigma=1$, with mean offset 1 and $v=10^{-4}$. The growth of the averaged probability between $t=30$ and $50$ was 0.99998 of the predicted value.

Set $v=WM_{mn}$. One carrier in a cell of volume $\Omega$ has density $1/\Omega$, so the coefficient is $\Omega$ times the rate:

$$C=\frac{2\pi}{\hbar}\,\Omega W^2\sum_mp_m\sum_n|M_{mn}|^2G_\sigma(E_m-E_n).$$

Here $p_m$ is the normalized Boltzmann weight, and the degeneracy factor is one. For a delocalized carrier $W\propto\Omega^{-1/2}$, so $\Omega W^2$ stays fixed while $v$ falls as the volume grows. The first-order law is meant for this large-volume limit; in a cell as small as the one used below to specify $W$, $v$ is not always small compared with $\sigma$. Without the width, a one-mode model has a discrete spectrum and no steady rate.

### Procedure

1. Diagonalize both Hamiltonians on one grid, then on a finer and longer one. Keep levels that agree within a stated tolerance.
2. Form $M_{mn}$ on the shared grid. Compare the stable sums and energy moments with independently computed moments.
3. Check the elements near $E_n=E_m$ in a second basis.
4. Raise the cutoffs in $m$ and $n$ until $C$ itself is steady.

### Example: a deep acceptor in GaN

The inputs are round values for hole capture by a negatively charged deep acceptor: $\Delta E=1.0$ eV, $\Delta Q=1.6\ \mathrm{amu^{1/2}\,Å}$, $\hbar\omega_i=35$ meV, $\hbar\omega_f=40$ meV, and for both wells $a=-0.05$, $b=0.005$ in powers of the same coordinate unit. Then $9a^2/4=0.0056<8b=0.04$. Further, $W=0.05\ \mathrm{eV/(amu^{1/2}\,Å)}$, $\Omega=10^{-21}\ \mathrm{cm^3}$ and $\sigma=20$ meV.

The grid runs from $-6$ to 8 with $h=0.05$ (281 points), so $K_{\max}=8.25$ eV. Compared with a grid from $-7$ to 9 with step 0.04, 178 final levels agree within $10^{-6}$ eV, the highest at 7.35 eV.

The second basis has 220 harmonic-oscillator functions centred at $Q=1.0$, with the polynomial potentials built from ladder operators. For 30 initial levels and all final levels below 3 eV, energies differ by at most $1.1\times10^{-14}$ eV and elements by at most $3.3\times10^{-14}\ \mathrm{amu^{1/2}\,Å}$. The stable sums match the second-basis moments to a relative $5.4\times10^{-14}$. These figures measure numerical error, not the accuracy of the model.

For $m=0$ the energy moments are $-0.5397$ eV and $0.3097\ \mathrm{eV^2}$. The spread is $\sqrt{0.3097-0.5397^2}=0.136$ eV, so resonance lies about four standard deviations above the mean final energy, both taken with the overlap weights $|\langle m|n\rangle|^2$. The elements $|M_{0n}|^2$ are distributed differently, but for them too resonance lies in the tail: the three final levels nearest to it hold only 1.1% of the sum. The table gives the part of the $m=0$ sum and of $C$ at 300 K from final levels below a cutoff.

| Cutoff (eV) | Sum | $C$ |
|---|---:|---:|
| 0.7 | 0.681 | $4\times10^{-69}$ |
| 0.9 | 0.959 | $8\times10^{-14}$ |
| 1.1 | 0.9985 | 0.539 |
| 1.3 | 0.99998 | 0.9998 |

The tiny entries are tails of the assumed Gaussian and mean "nothing". The row at 0.9 eV carries the warning: the sum is nearly complete and the rate has not begun. At 1.1 eV the contribution of $m=0$ itself is complete; the missing part of $C$ comes from higher initial levels, which are resonant with higher final levels and need their own sums. In the equal-well limit, levels $n=0$ to 22, the last at 0.90 eV, hold 0.956 of the sum. The lowest initial level is then at 1.02 eV, so all these final levels lie at least $0.12\ \mathrm{eV}=6\sigma$ from resonance and contribute almost nothing to $C$. The contrast does not require anharmonicity.

The contribution of $m=0$ can be followed by hand. Its energy is 1.0175 eV. The three nearest final levels are:

| $n$ | $E_n$ (eV) | $\lvert M_{0n}\rvert^2$ ($\mathrm{amu\,Å^2}$) | $G_\sigma$ (1/eV) |
|---|---:|---:|---:|
| 24 | 0.9838 | $3.57\times10^{-4}$ | 4.8 |
| 25 | 1.0241 | $1.91\times10^{-4}$ | 18.9 |
| 26 | 1.0645 | $0.98\times10^{-4}$ | 1.3 |

The products add to $5.5\times10^{-3}\ \mathrm{amu\,Å^2/eV}$. The prefactor $(2\pi/\hbar)\Omega W^2$ is $2.39\times10^{-8}$ in the matching units. With $k_BT=25.85$ meV and a level spacing of 35.0 meV, $p_0\simeq1-e^{-35.0/25.85}=0.74$. The product is about $1.0\times10^{-10}\ \mathrm{cm^3/s}$, or 12% of the total

$$C(300\ \mathrm K)=8.1\times10^{-10}\ \mathrm{cm^3/s}=8.1\times10^{-16}\ \mathrm{m^3/s}.$$

The largest single contribution, 29%, comes from $m=2$: higher levels are less populated but reach further towards the crossing of the potentials.

Setting $a=b=0$ with all other inputs fixed gives $1.43\times10^{-9}\ \mathrm{cm^3/s}$, so anharmonicity multiplies $C$ by 0.57. At 450 and 600 K the anharmonic values are $1.9\times10^{-9}$ and $3.3\times10^{-9}\ \mathrm{cm^3/s}$, with ratios 0.74 and 0.89. The crossing moves from $Q=2.39$ to 2.55, and the barrier above the initial minimum rises from 0.091 to 0.127 eV. The activation factor alone is $e^{-0.036/0.02585}\simeq0.25$ at 300 K. The classical rate also carries the factor $(Q_\times-Q_0)^2/|V_f'-V_i'|$ at the crossing point $Q_\times$, which rises by about 1.7, so the classical ratio is about 0.43, against 0.57 for the quantum sum. The lowest final spacing is 40.02 meV, almost the harmonic value; a nearly harmonic low spectrum does not justify harmonic overlaps.

### A grid that passes the wrong test

With step 0.20 on the same interval, $K_{\max}=0.516$ eV. The full sum for $m=0$ still matches the independent moment to a relative $4\times10^{-11}$. Yet just five final levels are stable, level $n=25$, counted from the bottom, lies 420 meV too high because the coarse grid has too few levels below it, and among the elements $n=23$ to 27, compared by index, the largest relative error of $|M_{0n}|^2$ is 1.00.

Despite this, the coarse grid gives 0.967 of the converged $C$. The closeness is partly chance: shifting the coarse grid by 0.05 or 0.15 gives 1.20 or 0.80, and changing $\Delta E$ by up to 0.2 eV gives values from 0.70 to 1.24. With $\sigma=50$ meV the same changes of $\Delta E$ keep the ratio within about 2% of one, so this grid retains the strength averaged over energy while it misplaces the single levels. A nearly correct $C$ is therefore no certificate for individual levels, just as completeness is none for $C$.

### Sensitivity to the model

The choice of $Q_0$ can be understood from

$$(E_n-E_m)\langle m|n\rangle=\langle m|V_f-V_i|n\rangle .$$

At resonance the left side vanishes. Linearizing $V_f-V_i$ about the crossing $Q_\times$ gives $\langle m|Q-Q_\times|n\rangle\simeq0$, hence $M_{mn}\simeq(Q_\times-Q_0)\langle m|n\rangle$. Moving $Q_0$ from 1.6 to 0 at fixed $W$ should multiply $C$ by $(2.551/0.951)^2=7.2$; the full sum gives 7.3. $W$ and $Q_0$ must therefore come from the same electronic calculation. Adding a coupling curvature, $(Q-Q_0)[1+0.1(Q-Q_0)]$, raises $C$ by 19%.

For these inputs, widths of 10 and 30 meV multiply $C$ by 0.67 and 1.03. The first figure depends on how the levels happen to line up, because 10 meV is well below the final level spacing of 40 meV; a small change in $\Delta E$ can turn the reduction into an increase. Raising the initial energy by the mean carrier energy, $\tfrac32k_BT=38.8$ meV, multiplies it by 0.67; an average over the Maxwell distribution of carrier energies gives 0.71. An error of similar size in $\Delta E$ matters equally, so even the first digit of $C$ is uncertain.

In real GaN, a hole is attracted by the negative acceptor, an effect absent from $C$ above. For a hydrogenic attraction the density at the centre is enhanced by $y/(1-e^{-y})$, with $y=2\pi\sqrt{E_R/E}$, where $E$ is the carrier's kinetic energy. A rough hole mass of one electron mass and permittivity 10 give $E_R=0.136$ eV. The thermal average at 300 K, by quadrature, is 16 at the centre, which would raise the coefficient to $1.3\times10^{-8}\ \mathrm{cm^3/s}$; doubling the mass gives 23. These are upper estimates within the hydrogenic model: the Bohr radius is only 5.3 Å for the first mass and half that for the second, so the density falls noticeably across a defect orbital a few ångströms wide, and its average there is enhanced less. Averaged over a Gaussian orbital density of rms radius 2 to 4 Å, the enhancement is 8.6 to 5.4 for the first mass and 7.6 to 4.8 for the second, so the heavier mass no longer gives more. The squared overlap of the carrier wave with such an orbital falls faster, from 5.6 to 1.6 for the first mass. The correction can be several-fold, but its size depends on the orbital. It also assumes zero field. A field of 0.1 MV/cm lowers the barrier for escape from the Coulomb well by $2\sqrt{e^3F/4\pi\epsilon_0\epsilon}=76$ meV, about three times $k_BT$. Easier escape does not by itself mean that the carrier density at the defect is lost: over a Bohr radius of 5.3 Å this field changes the potential by only 5 meV. The effect of the field on capture is not calculated here; with no enhancement at all, the model gives $8\times10^{-10}\ \mathrm{cm^3/s}$. The valence bands of GaN are also anisotropic and more than one takes part, so a single mass is a rough description.
